# Gate-Field Control of Spin Couplings in a Two-Site Hubbard Model: a program that tests the result

```python
"""
Result under test: a half-filled two-site Hubbard model with hopping
    -c1^dagger (t + i lam n.sigma) c2 + h.c.   and on-site repulsion U
has the low-energy spin Hamiltonian
    J S1.S2 + D n.(S1 x S2) + G (n.S1)(n.S2) - (t^2 + lam^2)/U,
    J = 4(t^2 - lam^2)/U,  D = 8 t lam/U,  G = 8 lam^2/U.
A gate field F gives lam = t m alpha d/hbar^2 with alpha = e r F, so that
D is linear and G quadratic in F.
t: spin-independent hopping; lam: Rashba hopping; n: unit spin axis;
d: distance of orbital centres; m: effective mass; r: Rashba coefficient.
The example uses meV and nm; its material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eig_banded
from scipy.optimize import minimize_scalar
from scipy.special import ive, j0

# ---------- fermion operators; modes are 1up, 1down, 2up, 2down ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
lower = np.array([[0, 1], [0, 0]], dtype=complex)
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        result = np.kron(result, factor)
    return result


c = [annihilator(k) for k in range(4)]
number = [a.conj().T @ a for a in c]
two_electron = np.where(np.isclose(np.diag(sum(number)).real, 2))[0]


def restrict(operator):
    return operator[np.ix_(two_electron, two_electron)]


def bilinear(site_a, matrix, site_b):
    return sum(matrix[p, q] * c[2 * site_a + p].conj().T @ c[2 * site_b + q]
               for p in range(2) for q in range(2))


spin = [[restrict(bilinear(s, pauli[i] / 2, s)) for i in range(3)]
        for s in range(2)]
site_charge = [restrict(number[0] + number[1]), restrict(number[2] + number[3])]
double_occupancy = restrict(number[0] @ number[1] + number[2] @ number[3])
single = np.where(np.isclose(np.diag(double_occupancy).real, 0))[0]
ionic = np.where(np.isclose(np.diag(double_occupancy).real, 1))[0]
spin_low = [[op[np.ix_(single, single)] for op in site] for site in spin]


def hubbard(t, lam, n, U, detuning=0.0, zeeman=(0.0, 0.0, 0.0)):
    matrix = -(t * np.eye(2) + 1j * lam * np.einsum('i,ijk->jk', n, pauli))
    hop = restrict(bilinear(0, matrix, 1))
    H = hop + hop.conj().T + U * double_occupancy
    H = H + detuning / 2 * (site_charge[0] - site_charge[1])
    for i in range(3):
        H = H + zeeman[i] * (spin[0][i] + spin[1][i])
    return H


levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[j, i, k] = 1.0, -1.0


def spin_model(J, D, G, n):
    coupling = (J * np.eye(3) + G * np.outer(n, n)
                + D * np.einsum('ijk,k->ij', levi, n))
    return sum(coupling[i, j] * spin_low[0][i] @ spin_low[1][j]
               for i in range(3) for j in range(3))


def exact_couplings(H, n):
    """J, D, G from the four lowest eigenvectors, symmetrically projected."""
    energy, vector = np.linalg.eigh(H)
    left, _, right = np.linalg.svd(vector[single, :4])
    frame = left @ right
    H_low = frame @ np.diag(energy[:4]) @ frame.conj().T
    C = np.array([[4 * np.trace(H_low @ spin_low[0][i] @ spin_low[1][j]).real
                   for j in range(3)] for i in range(3)])
    along = n @ C @ n
    J = (np.trace(C) - along) / 2
    D = 0.5 * np.einsum('ijk,ij,k->', levi, C, n)
    return J, D, along - J


# ---------- second-order operator identity for an arbitrary spin axis ----------
axis = np.array([0.3, -0.8, 0.5])
axis = axis / np.linalg.norm(axis)
t0, l0, U0 = 0.9, 0.5, 7.0
H = hubbard(t0, l0, axis, U0)
H_second = -H[np.ix_(single, ionic)] @ H[np.ix_(ionic, single)] / U0
H_formula = spin_model(4 * (t0**2 - l0**2) / U0, 8 * t0 * l0 / U0,
                       8 * l0**2 / U0, axis) - (t0**2 + l0**2) / U0 * np.eye(4)
operator_error = np.max(np.abs(H_second - H_formula))
assert operator_error < 1e-12

# ---------- all orders in hopping: rotated-frame formula ----------
J_rot = (np.sqrt(U0**2 + 16 * (t0**2 + l0**2)) - U0) / 2
angle = np.arctan2(l0, t0)
rotated = J_rot * np.array([np.cos(2 * angle), np.sin(2 * angle),
                            1 - np.cos(2 * angle)])
assert np.allclose(exact_couplings(H, axis), rotated, atol=1e-10)

# ---------- triplet degeneracy, and its false splitting without G ----------
levels = np.linalg.eigvalsh(H)
assert np.ptp(levels[1:4]) < 1e-11
truncated = np.linalg.eigvalsh(spin_model(rotated[0], rotated[1], 0.0, axis))
assert abs(np.ptp(truncated[1:4]) - rotated[2] / 2) < 1e-10

# ---------- detuned dimer ----------
levels = np.linalg.eigvalsh(hubbard(0.02, 0.01, axis, 1.0, detuning=0.3))
J_detuned = 4 * (0.02**2 + 0.01**2) / (1 - 0.3**2)
# tolerance covers the fourth order in hopping, a few times (t/U)^2
assert abs((levels[1] - levels[0]) / J_detuned - 1) < 0.01

# ---------- example: gate-defined double dot, rough typical parameters ----------
mass, permittivity = 0.025, 15.0
level_spacing, half_distance = 8.0, 35.0       # meV, nm
rashba_r, field = 1.2, 0.03                    # nm^2, MV/cm
well_width, band_gap = 20.0, 400.0             # nm, meV
temperature, g_factor = 0.05, 10.0             # K, dimensionless
meV = 1e-3 * const.e
hbar2_m = const.hbar**2 / (mass * const.m_e) / meV * 1e18       # meV nm^2
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity) / meV * 1e9
kB = const.k / meV
force = field * 1e8 * 1e-9 * 1e3               # eF in meV/nm
alpha = rashba_r * force                       # meV nm
ell = np.sqrt(hbar2_m / level_spacing)

# Localized orbitals of the double well
x = np.linspace(-150, 150, 1500, endpoint=False)
h = x[1] - x[0]
potential = level_spacing**2 / (2 * hbar2_m) * (np.abs(x) - half_distance)**2
diagonal = hbar2_m / h**2 + potential
energy, psi = eigh_tridiagonal(diagonal, -hbar2_m / (2 * h**2)
                               * np.ones(len(x) - 1), select='i',
                               select_range=(0, 1))
even, odd = psi[:, 0], psi[:, 1]
odd = odd * np.sign(np.sum(even * x * odd))
left_orbital, right_orbital = (even - odd) / np.sqrt(2), (even + odd) / np.sqrt(2)
if left_orbital.sum() < 0:
    left_orbital, right_orbital = -left_orbital, -right_orbital
t = (energy[1] - energy[0]) / 2
distance = np.sum(x * (right_orbital**2 - left_orbital**2))

# Bond momentum by a Fourier derivative against the commutator result
wave = 2 * np.pi * np.fft.fftfreq(len(x), h)
derivative = np.fft.ifft(1j * wave * np.fft.fft(right_orbital)).real
bond_k = np.sum(left_orbital * derivative)     # <L|k|R> = -i bond_k
bond_k_formula = t * distance / hbar2_m
assert abs(bond_k / bond_k_formula - 1) < 1e-3  # grid error of order h^2
lam = alpha * bond_k_formula
theta = np.arctan(lam / t)

# Full one-dimensional Rashba problem: splitting independent of alpha,
# so any change found here is grid error
band = np.zeros((2, len(x)), dtype=complex)
band[0] = diagonal
band[1, :-1] = -hbar2_m / (2 * h**2) + 1j * alpha / (2 * h)
full = eig_banded(band, lower=True, eigvals_only=True, select='i',
                  select_range=(0, 1))
full_change = (full[1] - full[0]) / (2 * t) - 1
projected_change = np.sqrt(1 + (lam / t)**2) - 1
assert abs(full_change) < 0.03 * projected_change

# Coulomb integrals of orthogonalized Gaussian orbitals in the plane,
# for a layer of zero thickness
def gaussian_repulsion(s):
    return coulomb * np.sqrt(np.pi / 2) / ell * ive(0, s**2 / (4 * ell**2))


for s in (0.0, half_distance, 2 * half_distance):
    direct = coulomb / ell * quad(lambda q: np.exp(-q * q / 2) * j0(q * s / ell),
                                  0, 12)[0]
    assert abs(direct / gaussian_repulsion(s) - 1) < 1e-7
centres = np.array([-half_distance, 0.0, half_distance])
repulsion = gaussian_repulsion(np.abs(centres[:, None] - centres[None, :]))
S = np.exp(-half_distance**2 / ell**2)
g = (1 - np.sqrt(1 - S**2)) / S
norm = 1 - 2 * S * g + g**2
rho_11 = np.array([1, -2 * g * S, g**2]) / norm
rho_12 = np.array([-g, (1 + g**2) * S, -g]) / norm
onsite = rho_11 @ repulsion @ rho_11
intersite = rho_11 @ repulsion @ rho_11[::-1]
direct_exchange = rho_12 @ repulsion @ rho_12
correlated_hop = rho_11 @ repulsion @ rho_12
U = onsite - intersite

# Couplings: second order and exact
n = np.array([0.0, -1.0, 0.0])
J2, D2, G2 = 4 * (t**2 - lam**2) / U, 8 * t * lam / U, 8 * lam**2 / U
J_ex, D_ex, G_ex = exact_couplings(hubbard(t, lam, n, U), n)
# the next order lowers all three by about 4 (t/U)^2
for second, exact in ((J2, J_ex), (D2, D_ex), (G2, G_ex)):
    assert abs(exact / second - 1) < 5 * (t**2 + lam**2) / U**2
scan = {f: exact_couplings(hubbard(t, lam * f, n, U), n)
        for f in (-1.0, 1 / 3, 2 / 3, 1.0)}
assert abs(scan[-1.0][1] + D_ex) < 1e-10 and abs(scan[-1.0][2] - G_ex) < 1e-10
assert abs(D_ex / scan[1 / 3][1] / 3 - 1) < 2e-3
assert abs(G_ex / scan[1 / 3][2] / 9 - 1) < 2e-3

# Singlet-triplet anticrossing in a uniform magnetic field
J_total = J_ex + G_ex


def smallest_gap(direction):
    def gap(b):
        e = np.linalg.eigvalsh(hubbard(t, lam, n, U, zeeman=b * direction))
        return e[1] - e[0]
    best = minimize_scalar(gap, bounds=(0.7 * J_total, 1.3 * J_total),
                           method='bounded', options={'xatol': 1e-9})
    return best.fun, best.x


gap_perp, b_perp = smallest_gap(np.array([1.0, 0.0, 0.0]))
gap_along, _ = smallest_gap(n)
# tolerance covers terms of order theta^2 and (t/U)^2
assert abs(gap_perp / (D_ex / np.sqrt(2)) - 1) < 0.03
assert gap_along < 1e-3 * D_ex
B_cross = b_perp * meV / (g_factor * const.physical_constants['Bohr magneton'][0])

# ---------- sizes of neglected effects ----------
t_corr = t - correlated_hop
J_extended = (np.sqrt(U**2 + 16 * t_corr**2) - U) / 2 - 2 * direct_exchange
beta = 27.0 * (np.pi / well_width)**2          # Dresselhaus, rough 27 meV nm^3
D_background = 8 * t * (t * beta * distance / hbar2_m) / U
tilt = force * distance * np.sin(np.radians(0.1))
tilt_factor = 1 / (1 - (tilt / U)**2)
subband = hbar2_m * np.pi**2 / (2 * well_width**2)
z12 = abs(quad(lambda z: 2 / well_width * z * np.sin(np.pi * z / well_width)
               * np.sin(2 * np.pi * z / well_width), 0, well_width)[0])
stark_mixing = force * z12 / (3 * subband)
nuclei = 2 * np.pi * ell**2 * (2 * well_width / 3) * 36   # rough 36 per nm^3
hyperfine = 0.3 / np.sqrt(nuclei)                        # rough 0.3 meV in all
boltzmann = 3 * np.exp(-J_total / (kB * temperature))
triplet_share = boltzmann / (1 + boltzmann)
half_gap = band_gap / 2
velocity = np.sqrt(half_gap * hbar2_m)                   # hbar v, two-band model
zener = 2 * quad(lambda u: np.sqrt(max(half_gap**2 - u**2, 0.0)),
                 -half_gap, half_gap)[0] / (velocity * force)
barrier = 500.0                                        # meV, rough
escape = 2 * quad(lambda u: np.sqrt(2 * u / hbar2_m), 0, barrier)[0] / force
rough_breakdown = 0.04                                 # MV/cm, rough bulk size

print("INPUTS (rough typical narrow-gap III-V double dot)")
print(f"effective mass / electron mass       {mass:.3f}")
print(f"relative permittivity                {permittivity:.0f}")
print(f"dot level spacing                    {level_spacing:.1f} meV")
print(f"well minima at +/-                   {half_distance:.0f} nm")
print(f"Rashba coefficient r                 {rashba_r:.1f} nm^2")
print(f"gate field F                         {field:.3f} MV/cm")
print(f"well width, band gap                 {well_width:.0f} nm, {band_gap:.0f} meV")
print("MODEL PARAMETERS")
print(f"hbar^2/m                             {hbar2_m:.1f} meV nm^2")
print(f"orbital length                       {ell:.2f} nm")
print(f"hopping t                            {t:.4f} meV")
print(f"distance of orbital centres d        {distance:.2f} nm")
print(f"bond momentum, grid                  {bond_k:.6e} 1/nm")
print(f"bond momentum, formula               {bond_k_formula:.6e} 1/nm")
print(f"Rashba alpha                         {alpha:.3f} meV nm")
print(f"Rashba hopping lam                   {lam:.5f} meV")
print(f"lam/t, theta                         {lam/t:.5f}, {theta:.5f} rad")
print(f"on-site, inter-site repulsion        {onsite:.3f}, {intersite:.3f} meV")
print(f"effective U                          {U:.3f} meV")
print("COUPLINGS")
print(f"second order J, D, G     {1e3*J2:.3f}, {1e3*D2:.3f}, {1e3*G2:.4f} ueV")
print(f"exact dimer  J, D, G     {1e3*J_ex:.3f}, {1e3*D_ex:.3f}, {1e3*G_ex:.4f} ueV")
print(f"second order J, D, G in K  {J2/kB:.4f}, {D2/kB:.4f}, {G2/kB:.5f} K")
for f in (1 / 3, 2 / 3, 1.0):
    print(f"F={f*field:.2f} MV/cm: exact D, G   {1e3*scan[f][1]:.3f}, {1e3*scan[f][2]:.4f} ueV")
print(f"anticrossing gap, D/sqrt2 (exact D)  {1e3*gap_perp:.3f}, {1e3*D_ex/np.sqrt(2):.3f} ueV")
print(f"magnetic field there (rough g={g_factor:.0f})    {B_cross:.3f} T")
print(f"splitting change, full Rashba        {full_change:.1e}")
print(f"splitting change, two orbitals       {projected_change:.2e}")
print("NEGLECTED EFFECTS")
print(f"higher orders in t/U, change of D    {100*(D_ex/D2-1):.2f} %")
print(f"direct exchange shift of J           {-2e3*direct_exchange:.2f} ueV")
print(f"correlated-hopping change of t       {-100*correlated_hop/t:.2f} %")
print(f"J with both (no Rashba)              {1e3*J_extended:.2f} ueV")
print(f"on-site repulsion / level spacing    {onsite/level_spacing:.2f}")
print(f"transverse Rashba (m alpha l/hbar^2)^2  {(alpha*ell/hbar2_m)**2:.1e}")
print(f"Dresselhaus/Rashba strength          {beta/alpha:.2f}")
print(f"field-independent D from it          {1e3*D_background:.2f} ueV")
print(f"detuning from 0.1 degree field tilt  {tilt:.3f} meV")
print(f"two-site exchange factor, that tilt  {tilt_factor:.4f}")
print(f"vertical Stark mixing amplitude      {stark_mixing:.3f}")
print(f"subband energy / gap                 {subband/band_gap:.3f}")
print(f"nuclear-spin energy (rough)          {1e3*hyperfine:.2f} ueV")
print(f"thermal energy at {temperature:.2f} K            {1e3*kB*temperature:.2f} ueV")
print(f"thermal triplet share at zero B      {triplet_share:.1e}")
print(f"voltage drop over well               {force*well_width:.0f} mV")
print(f"interband tunnelling exponent        {zener:.0f}")
print(f"escape exponent (rough 0.5 eV wall)  {escape:.0f}")
print(f"field / rough bulk breakdown field   {field/rough_breakdown:.2f}")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical narrow-gap III-V double dot)
effective mass / electron mass       0.025
relative permittivity                15
dot level spacing                    8.0 meV
well minima at +/-                   35 nm
Rashba coefficient r                 1.2 nm^2
gate field F                         0.030 MV/cm
well width, band gap                 20 nm, 400 meV
MODEL PARAMETERS
hbar^2/m                             3048.0 meV nm^2
orbital length                       19.52 nm
hopping t                            0.3303 meV
distance of orbital centres d        68.62 nm
bond momentum, grid                  7.437426e-03 1/nm
bond momentum, formula               7.437438e-03 1/nm
Rashba alpha                         3.600 meV nm
Rashba hopping lam                   0.02677 meV
lam/t, theta                         0.08105, 0.08088 rad
on-site, inter-site repulsion        6.170, 1.438 meV
effective U                          4.731 meV
COUPLINGS
second order J, D, G     91.648, 14.955, 1.2121 ueV
exact dimer  J, D, G     89.917, 14.672, 1.1892 ueV
second order J, D, G in K  1.0635, 0.1735, 0.01407 K
F=0.01 MV/cm: exact D, G   4.891, 0.1322 ueV
F=0.02 MV/cm: exact D, G   9.782, 0.5286 ueV
F=0.03 MV/cm: exact D, G   14.672, 1.1892 ueV
anticrossing gap, D/sqrt2 (exact D)  10.292, 10.375 ueV
magnetic field there (rough g=10)    0.156 T
splitting change, full Rashba        5.1e-08
splitting change, two orbitals       3.28e-03
NEGLECTED EFFECTS
higher orders in t/U, change of D    -1.89 %
direct exchange shift of J           -11.38 ueV
correlated-hopping change of t       7.12 %
J with both (no Rashba)              92.20 ueV
on-site repulsion / level spacing    0.77
transverse Rashba (m alpha l/hbar^2)^2  5.3e-04
Dresselhaus/Rashba strength          0.19
field-independent D from it          2.77 ueV
detuning from 0.1 degree field tilt  0.359 meV
two-site exchange factor, that tilt  1.0058
vertical Stark mixing amplitude      0.096
subband energy / gap                 0.094
nuclear-spin energy (rough)          0.28 ueV
thermal energy at 0.05 K            4.31 ueV
thermal triplet share at zero B      2.0e-09
voltage drop over well               60 mV
interband tunnelling exponent        54
escape exponent (rough 0.5 eV wall)  127
field / rough bulk breakdown field   0.75
finished without a failed check
```
